# Charge fluctuations forbid negative static capacitance at fixed voltage

## The form of the answer

Capacitance has the dimension of charge squared divided by energy. It is unchanged if the zero of the charge $Q$ is shifted, or if the signs of charge and voltage are both reversed. The variance of $Q$ is the simplest charge average with these symmetries, and the heat bath supplies the energy $k_BT=1/\beta$. This suggests

$$C=\gamma\,\beta\,\mathrm{Var}\,Q ,$$

with a number $\gamma$. A linear capacitor has energy $Q^2/(2C_1)$, whose thermal average is $1/(2\beta)$, so $\mathrm{Var}\,Q=C_1/\beta$ and $\gamma=1$. Dimensions cannot exclude a further function of ratios of device energies to $k_BT$. The proof must do that.

The general algebra uses atomic units, $e=\hbar=1$. Film formulas containing $\varepsilon_0$ are in SI units.

## Assumptions and theorem

A device has microstates $s$ with energy $E(s)$. The charge delivered to it by the source is $Q(s)$. Assume:

1. $E$ and $Q$ do not depend on the source voltage $V$, and $Q$ is classical.
2. The device is in equilibrium at temperature $T$. No steady current passes through it.
3. $Z(V)=\sum_s e^{-\beta[E(s)-Q(s)V]}$ is finite in an open interval of $V$. The sum may be an integral.

**Theorem 1.** Throughout that interval,

$$C\equiv\frac{d\langle Q\rangle}{dV}=\beta\left(\langle Q^2\rangle-\langle Q\rangle^2\right)\ge0 .$$

**Lemma 1 (the source).** An ideal voltage source gives each state the weight $e^{-\beta(E-QV)}$.

*Proof.* Let the source be a capacitor $C_b$ holding charge $C_bV$ before it delivers $Q$. Its energy afterwards is

$$\frac{(C_bV-Q)^2}{2C_b}=\frac{C_bV^2}{2}-QV+\frac{Q^2}{2C_b}.$$

The first term is the same for every state and cancels on normalization. The last vanishes as $C_b\to\infty$. Its factor $e^{-\beta Q^2/(2C_b)}$ never exceeds one, so the summable weight $e^{-\beta(E-QV)}$ bounds every term and the limit may be taken inside the sum. The minus sign in $-QV$ records the energy given up by the source. ∎

*Proof of Theorem 1.* Inside the interval, powers of $Q$ times the weight are bounded by a constant times the sum of the weights at two slightly different voltages, $V\pm\delta$. The sums may therefore be differentiated term by term:

$$\frac{dZ}{dV}=\beta\sum_s Qe^{-\beta(E-QV)}=\beta Z\langle Q\rangle .$$

Now apply the quotient rule to $\langle Q\rangle=Z^{-1}\sum_sQe^{-\beta(E-QV)}$:

$$\frac{d\langle Q\rangle}{dV}
=\frac{\beta}{Z}\sum_sQ^2e^{-\beta(E-QV)}-\frac{\langle Q\rangle}{Z}\frac{dZ}{dV}
=\beta\langle Q^2\rangle-\beta\langle Q\rangle^2 .$$

The result is $\beta\langle(Q-\langle Q\rangle)^2\rangle$, a mean square. It vanishes only if $Q$ has the same value in all states that carry weight. ∎

Nothing was assumed about interactions, domains or the shape of $E$. The proof also holds if the sum is confined to a fixed set of states, such as one polarized well. That describes a metastable device which equilibrates within the well much faster than it escapes.

**A bistable case.** Let two states of equal energy have $Q=\pm q$. Then $\langle Q\rangle=q\tanh(\beta qV)$ and

$$C=\beta q^2\left[1-\tanh^2(\beta qV)\right].$$

At $V=0$ this is $\beta q^2$, which grows without limit on cooling. For $|V|\gg1/(\beta q)$ it tends to zero, because one state takes all the weight. Near $V=0$ and at low temperature, bistability therefore gives a large positive static capacitance.

## Fast charge and quantum charge

**Lemma 2.** Suppose $Q$ follows a slower charge $M(s)$ with energy $(Q-M)^2/(2C_0)$, where $C_0>0$. Then $C=C_0+\beta\,\mathrm{Var}\,M$.

*Proof.* Completing the square gives

$$\frac{(Q-M)^2}{2C_0}-QV=\frac{(Q-M-C_0V)^2}{2C_0}-MV-\frac{C_0V^2}{2}.$$

The Gaussian integral over $Q$ does not depend on $M$ or $V$. At fixed $M$ the mean of $Q$ is $M+C_0V$, so $\langle Q\rangle=\langle M\rangle+C_0V$. The slow states have weight $e^{-\beta(E-MV)}$, up to a common factor, and Theorem 1 gives $d\langle M\rangle/dV=\beta\,\mathrm{Var}\,M$. ∎

The variance of $Q$ at fixed $M$ is $C_0/\beta$, so $\mathrm{Var}\,Q=\mathrm{Var}\,M+C_0/\beta$. Theorem 1 therefore still holds for the whole charge. The term $C_0$ must be added when only the slow charge is counted.

**Theorem 2.** Let $Q$ be an operator that need not commute with $H$, and let $K=H-VQ$ have eigenvalues $E_n$ and probabilities $p_n=e^{-\beta E_n}/Z$. With $\delta Q=Q-\langle Q\rangle$ and a finite number of levels,

$$C=\sum_{nm}|\delta Q_{nm}|^2\,\frac{p_n-p_m}{E_m-E_n},\qquad 0\le C\le\beta\,\mathrm{Var}\,Q ,$$

where the ratio is read as $\beta p_n$ when $E_n=E_m$.

*Proof.* Let $K'=K-hQ$ belong to the voltage $V+h$. Since $K-K'=hQ$,

$$\frac{d}{d\tau}\left[e^{-(\beta-\tau)K}e^{-\tau K'}\right]=h\,e^{-(\beta-\tau)K}Qe^{-\tau K'} .$$

Integrate from $0$ to $\beta$, divide by $h$ and let $h\to0$:

$$\frac{d}{dV}e^{-\beta K}=\int_0^\beta d\tau\,e^{-(\beta-\tau)K}Qe^{-\tau K}.$$

The trace gives $dZ/dV=\beta Z\langle Q\rangle$, as before. Differentiating $\langle Q\rangle=\mathrm{Tr}(Qe^{-\beta K})/Z$ then yields

$$C=\frac1Z\int_0^\beta d\tau\,\mathrm{Tr}\left[Qe^{-(\beta-\tau)K}Qe^{-\tau K}\right]-\beta\langle Q\rangle^2 .$$

Put $Q=\langle Q\rangle+\delta Q$. The cross terms vanish because $\langle\delta Q\rangle=0$, and the constant term cancels the subtraction. In the eigenbasis of $K$ the remaining integral is

$$\int_0^\beta d\tau\,e^{-(\beta-\tau)E_m-\tau E_n}=\frac{e^{-\beta E_n}-e^{-\beta E_m}}{E_m-E_n},$$

which proves the formula. With $y=\beta(E_m-E_n)/2$, each ratio equals

$$\frac{p_n-p_m}{E_m-E_n}=\frac{\beta}{2}(p_n+p_m)\frac{\tanh y}{y}.$$

Since $0<\tanh y/y\le1$, the sum lies between zero and $\beta\sum_{nm}|\delta Q_{nm}|^2(p_n+p_m)/2=\beta\,\mathrm{Var}\,Q$. ∎

If $Q$ commutes with $H$, only levels of equal energy are connected and the variance formula returns. Otherwise the sign survives but the equality can fail. For an oscillator of frequency $\omega$, mass $m$ and stiffness $\kappa=m\omega^2$, the voltage merely shifts the centre by $V/\kappa$, so $C=1/\kappa$. Its variance is $\coth(\beta\omega/2)/(2m\omega)$, hence

$$\frac{\beta\,\mathrm{Var}\,Q}{C}=x\coth x,\qquad x=\frac{\beta\omega}{2}.$$

At 300 K, a 25 meV quantum, roughly that of a soft lattice mode, gives 1.08. An 80 meV quantum, in the range of stiff polar oxide modes, already gives 1.69. A 10 eV electronic quantum gives 193. Electronic zero-point noise must therefore not be inserted in the classical formula. For a fast oscillator centred on a slow classical $M$, the same shift argument gives the energy $-MV-C_0V^2/2$, so its response enters through $C_0$.

## A negative layer inside a positive device

Let a film with free energy $F(Q)$ be in series with a linear dielectric of capacitance $C_D$. Both carry the charge $Q$. The film's other variables have been summed at fixed $Q$ and $T$, which leaves Theorem 1 unchanged.

**Corollary.** Define the mean film voltage as $V_F=\langle F'(Q)\rangle$ and the layer capacitance as $C_F=d\langle Q\rangle/dV_F$. Then

$$\frac1{C_F}=\frac1C-\frac1{C_D},$$

and $C_F<0$ if and only if $\beta\,\mathrm{Var}\,Q>C_D$.

*Proof.* The weight $w=e^{-\beta[F+Q^2/(2C_D)-QV]}$ vanishes at large $|Q|$, so $\int(dw/dQ)\,dQ=0$. This gives $\langle F'\rangle+\langle Q\rangle/C_D-V=0$, or $V_F=V-\langle Q\rangle/C_D$. Therefore $dV_F/dV=1-C/C_D$. Dividing $C$ by this slope gives $C_F=C/(1-C/C_D)$, whose inverse is the stated result. It is negative when $C>C_D$, and $C=\beta\,\mathrm{Var}\,Q$. ∎

For classical charge, the layer is negative when the stack's charge fluctuates more than that of the dielectric alone, whose variance is $C_D/\beta$. The node between the layers is not held by a source, so Theorem 1 does not apply to $C_F$.

Fixed charge is a different condition. The film voltage is then $F'(Q)$ and the capacitance is $1/F''(Q)$, which is negative wherever $F$ curves downward. At fixed voltage, such a point on an isolated film is a local maximum of $F-QV$, not a stable state. Theorem 1 is also silent about a transient in which charge rises while voltage falls, since the states then lack canonical weights.

## Example: a ferroelectric film on alumina

Take a uniformly polarized film of thickness $t_F=10$ nm on alumina of thickness $t_D=4$ nm, over a square 100 nm wide ($A=10^{-10}$ cm²), at 300 K. With charge density $P=Q/A$, the Landau model is

$$F=At_F\left(-\frac a2P^2+\frac b4P^4\right).$$

The film's field is $-aP+bP^3$. It vanishes at $P_r^2=a/b$ and has its extreme values at $P^2=P_r^2/3$, of size $E_c=2aP_r/(3\sqrt3)$. The rough inputs $P_r=20$ µC/cm² and $E_c=1$ MV/cm give

$$a=\frac{3\sqrt3E_c}{2P_r}=1.299\times10^9\ \mathrm{m/F},\qquad b=\frac a{P_r^2}=3.25\times10^{10}\ \mathrm{m^5/(F\,C^2)} .$$

With relative permittivity $\varepsilon_D=9$, the alumina has $C_D/A=\varepsilon_0\varepsilon_D/t_D=1.99$ µF/cm². For small fluctuations about $P=0$ the inverse capacitances add:

$$\frac AC\simeq\frac{t_D}{\varepsilon_0\varepsilon_D}-at_F=50.20-12.99=37.21\ \mathrm{m^2/F},$$

or $C/A=2.69$ µF/cm². Treating all the charge as classical, which leaves out electronic zero-point noise, and summing its full distribution on a fine grid gives a variance of 43.37 $e^2$. With $k_BT=0.02585$ eV,

$$C=\frac{43.37\ e^2}{0.02585\ \mathrm{eV}}\simeq1678\ e/\mathrm V=269\ \mathrm{aF},$$

again 2.69 µF/cm². This is 1.35 times the capacitance of the same alumina alone, while the film layer has $-7.70$ µF/cm².

At $V=1$ V the mean charge density is 2.67 µC/cm². The alumina voltage is $2.67/1.99=1.34$ V, so the film voltage is $-0.34$ V. The variance gives $C/A=2.638$ µF/cm², and a central difference of the mean charge with 1 mV steps gives the same value. The layer capacitance is $-8.13$ µF/cm². The quartic term has reduced the film's negative curvature.

Without the alumina, the film at fixed zero charge has $-1/(at_F)=-7.70$ µF/cm². At fixed zero voltage its two wells, at $\pm AP_r$, give

$$\frac CA\simeq\frac{AP_r^2}{k_BT}=9.7\times10^6\ \text{µF/cm}^2 .$$

That value needs equilibration over a uniform barrier $At_FaP_r^2/4\simeq8\times10^3$ eV, which thermal activation of the whole square cannot provide in practice. Confined to one well, the film has curvature $2a$ and $C/A=1/(2at_F)=3.85$ µF/cm². Both fixed-voltage values are positive.

The stack has a single minimum at $P=0$ only if $t_D\ge\varepsilon_0\varepsilon_Dat_F=1.04$ nm, for these inputs and a uniform film. At half that thickness it is bistable, and its full-equilibrium capacitance is $4.8\times10^6$ µF/cm², still positive.

## What a real stack changes

The thickness, polarization and coercive field are in the rough range of hafnium zirconium oxide capacitors. Real films are polycrystalline and can switch by domains, so a measured coercive field need not be the intrinsic $E_c$ used here. Doubling $E_c$ at fixed $P_r$ doubles $a$ and raises the stack to $1/(50.20-25.98)=0.0413$ F/m², or 4.13 µF/cm². The sign in Theorem 1 does not depend on this choice.

**Domains.** Let the displacement be uniform through the film but vary laterally as $D_0\cos qx$. In the alumina the potential is proportional to $\sinh[q(t_D-z)]\cos qx$, zero at the electrode $z=t_D$. Matching the normal displacement at $z=0$ gives the interface amplitude $D_0\tanh(qt_D)/(\varepsilon_0\varepsilon_Dq)$. With a gradient energy density $g(\partial_xP)^2/2$, stability against this wave requires

$$gq^2\ge a-\frac{\tanh(qt_D)}{\varepsilon_0\varepsilon_Dqt_F}.$$

Scanning waves that fit the square gives $g\ge2.1\times10^{-10}$ m³/F, set by a period of 4.3 nm. A wall $P_r\tanh(x/\xi)$ satisfies $gP''=-aP+bP^3$ when $\xi=\sqrt{2g/a}$, so this bound means $\xi\ge0.56$ nm, about a lattice cell.

A wave that fades towards the alumina sets a stricter bound. Let the normal displacement in the film be $D_0\sin(kz)\cos qx$ with $k=\pi/(2t_F)$. It vanishes at the interface, so the alumina stays free of field. Zero divergence requires a lateral displacement of amplitude $D_0k/q$, which costs energy through the in-plane relative permittivity $\varepsilon_x$. With the same $g$ for gradients of the normal polarization in both directions, stability requires

$$g(q^2+k^2)\ge a-\frac{k^2}{\varepsilon_0\varepsilon_xq^2}.$$

For a rough $\varepsilon_x=30$ the strictest period is about 16 nm and gives $\xi\ge2.4$ nm. Gradients of the lateral polarization, if they cost energy with the same $g$, lower this bound to 2.3 nm. This is still only a necessary condition. Walls about a lattice cell wide fail it, and the uniform state then breaks up. The 2.69 µF/cm² is therefore the value for a film held uniform, not a prediction for a real stack. This estimate does not supply its replacement.

**Interface charge.** At 1 V the alumina field is 3.4 MV/cm, below a rough breakdown field of 8 MV/cm. Suppose metal-like states at the interface accept electrons through a 2.8 eV barrier with effective mass $0.30\,m_e$. A zero-temperature WKB integral over the trapezoidal barrier, with the free-electron mass in the supply of electrons, gives $2.0\times10^{-6}$ A/cm². Conserving transverse momentum into the barrier would lower it by the mass ratio, to $6\times10^{-7}$ A/cm². At this current a charge equal to the initial 2.67 µC/cm² collects in $2.67/2.0\simeq1.3$ s. The collected charge polarizes the film further, so the alumina voltage at first rises, to 2.0 V, and the current with it. Integrating the growing current shortens the time to about 0.7 s, when the alumina voltage has reached 1.7 V. For these inputs this is the time for which the state without interface charge lasts. It depends exponentially on them: masses of $0.23\,m_e$ and $0.40\,m_e$ turn the 1.3 s estimate into 0.02 s and 280 s, and barriers of 2.5 and 3.1 eV turn it into 0.14 s and 11 s. Conduction through defects would shorten it. Exchange ends only when the alumina voltage is zero and the interface holds the film's full polarization, about 23 µC/cm². The film alone then carries the source voltage. Near zero voltage the small-signal time constant of the exchange is about 50 s in the same barrier model, and the full passage from the unpolarized to the polarized state takes several such times, a few hundred seconds. Once the film is polarized, a signal much slower than 50 s sees the one-well value of 3.85 µF/cm². A faster signal sees the polarized film and the alumina in series, $1/(25.98+50.20)=0.0131$ F/m², or 1.31 µF/cm². If both layers leak at nonzero $V$, a steady current flows and assumption 2 fails.

**Temperature and edges.** If $a$ is proportional to $T_C-T$, with a rough $T_C=700$ K and fixed $b$, the stack at 358 K and zero voltage has 2.56 µF/cm². Edge fields are neglected. The total thickness is 0.14 of the width, so percent accuracy would need a guard electrode or a calculation of those fields.
